# Weyl asymptotics of the integrated density of states

A box of volume $V$ and surface area $S$ holds, per spin and in the smoothed sense defined below,

$$\bar N(k)=\frac{Vk^3}{6\pi^2}\mp\frac{Sk^2}{16\pi}+\dots$$

free-electron states with wavenumber up to $k$. The upper sign belongs to Dirichlet walls ($\psi=0$), the lower to Neumann walls ($\partial_n\psi=0$). The problems below derive both terms, the two-dimensional counterpart and the effect of a periodic potential, and then count the states of a cubic silver nanoparticle.

**Conventions.** The Hamiltonian is $H=-\frac12\frac{\hbar^2}{m}\nabla^2+U$. Energies are scaled to $\varepsilon=2mE/\hbar^2$, so that $\varepsilon=k^2$ for free electrons. Counts of states are per spin, and numbers of electrons include both spins. $N(\varepsilon)$ is the number of states up to $\varepsilon$, and the heat trace is

$$Z(t)=\sum_j e^{-t\varepsilon_j},\qquad t>0,$$

where $t$ has the dimension of length squared.

## Problem 1: From the heat trace to a smoothed count

(a) Show that a term $t^{-s}$ in $Z(t)$ corresponds to a term $\varepsilon^s/\Gamma(s+1)$ in $N$, for $s>-1$.

(b) Find the small-$t$ form of $Z$ for a segment of length $L$ with two Dirichlet or two Neumann ends.

### Solution

(a) For a spectrum with $\varepsilon_j\ge0$, each state contributes a unit step to $N$, and $t\int_{\varepsilon_j}^\infty e^{-t\varepsilon}d\varepsilon=e^{-t\varepsilon_j}$. Summing over states gives

$$Z(t)=t\int_0^\infty N(\varepsilon)\,e^{-t\varepsilon}\,d\varepsilon .$$

For $N=\varepsilon^s/\Gamma(s+1)$ the integral is $\Gamma(s+1)\,t^{-s-1}/\Gamma(s+1)$, so $Z=t^{-s}$.

This fixes what "smoothed" means here: $\bar N$ is the sum of powers of $\varepsilon$ whose transform reproduces the small-$t$ expansion of $Z$ to the order kept. The entries needed are

| term in $Z$ | term in $\bar N$ |
|---|---|
| $t^{-3/2}$ | $4k^3/(3\sqrt\pi)$ |
| $t^{-1}$ | $k^2$ |
| $t^{-1/2}$ | $2k/\sqrt\pi$ |
| $1$ | $1$ |
| $t^{1/2}$ | $1/(\sqrt\pi\,k)$ |

(b) The wavenumbers are $n\pi/L$, with $n=1,2,\dots$ for Dirichlet ends and $n=0,1,2,\dots$ for Neumann ends. Poisson summation over all integers gives

$$\sum_{n=-\infty}^{\infty}e^{-t\pi^2n^2/L^2}=\frac{L}{\sqrt{\pi t}}\sum_{m=-\infty}^{\infty}e^{-m^2L^2/t}.$$

On the right, the terms with $m\ne0$ vanish faster than any power of $t$ as $t\to0$. The Dirichlet sum is half of the full sum after removal of $n=0$. The Neumann sum is half of the full sum after a second $n=0$ term is added. Hence

$$Z_1(t)\simeq\frac{L}{2\sqrt{\pi t}}\mp\frac12,\qquad \bar N_1(k)=\frac{kL}{\pi}\mp\frac12 .$$

## Problem 2: Square and cube

Obtain $\bar N(k)$ for a square and for a cube of side $L$, with the same condition on the whole boundary.

### Solution

The energies are sums of one-dimensional energies, so the heat traces multiply. For the square,

$$Z_1^2\simeq\frac{L^2}{4\pi t}\mp\frac{L}{2\sqrt{\pi t}}+\frac14 .$$

The table of Problem 1 turns this into $\bar N=L^2k^2/(4\pi)\mp Lk/\pi+1/4$. With area $A=L^2$ and perimeter $P=4L$,

$$\bar N_{\rm square}(k)=\frac{Ak^2}{4\pi}\mp\frac{Pk}{4\pi}+\frac14 .$$

For the cube,

$$Z_1^3\simeq\frac{L^3}{8(\pi t)^{3/2}}\mp\frac32\,\frac{L^2}{4\pi t}+\frac34\,\frac{L}{2\sqrt{\pi t}}\mp\frac18 ,$$

and the same table gives

$$\bar N_{\rm cube}(k)=\frac{L^3k^3}{6\pi^2}\mp\frac{3L^2k^2}{8\pi}+\frac{3Lk}{4\pi}\mp\frac18 .$$

With $V=L^3$ and $S=6L^2$ the first two terms are $Vk^3/(6\pi^2)\mp Sk^2/(16\pi)$. The third term is proportional to the edge length.

## Problem 3: The surface term belongs to the wall

Show that a flat wall of area $S$ contributes $\mp Sk^2/(16\pi)$, without using the quantised levels of a box. Then give the density of states in energy.

### Solution

The heat trace is the integral over the body of the diagonal kernel $K(\mathbf r,\mathbf r;t)$, where $K$ solves $\partial_tK=\nabla^2K$ with the given boundary condition. In free space

$$K_0=(4\pi t)^{-3/2}e^{-|\mathbf r-\mathbf r'|^2/4t}.$$

At distance $z$ from a plane wall, the boundary condition is met by an image source, subtracted for Dirichlet and added for Neumann. The image of a point lies at distance $2z$ from it, so

$$K(\mathbf r,\mathbf r;t)=\frac{1}{(4\pi t)^{3/2}}\left(1\mp e^{-z^2/t}\right).$$

The first term integrates to $V(4\pi t)^{-3/2}$, which becomes $Vk^3/(6\pi^2)$. Since $\int_0^\infty e^{-z^2/t}dz=\sqrt{\pi t}/2$, the second gives

$$\mp\frac{S}{(4\pi t)^{3/2}}\,\frac{\sqrt{\pi t}}{2}=\mp\frac{S}{16\pi t}\;\longrightarrow\;\mp\frac{Sk^2}{16\pi}.$$

The image term is confined to a layer of thickness of order $\sqrt t$. For a body with flat faces, the region near an edge of length $\ell$ where two such layers overlap has a volume of order $\ell t$. Multiplied by the kernel's scale $t^{-3/2}$, this is of order $\ell t^{-1/2}$, one half power of $t$ below the surface term. The surface contributions of the faces therefore add up to the total area.

With $dk/dE=m/(\hbar^2k)$, the density of states per spin is

$$\bar g(E)=\frac{d\bar N}{dE}=\frac{Vmk}{2\pi^2\hbar^2}\mp\frac{Sm}{8\pi\hbar^2}+\dots$$

The surface part does not depend on energy.

## Problem 4: A smooth periodic potential

Let $U(\mathbf r)$ be periodic with a finite number of Fourier components. Take a large crystal of volume $V$ with periodic boundary conditions, so that there is no surface term. Find $\bar N(E)$ up to the order $E^{-1/2}$.

### Solution

Write $u=2mU/\hbar^2=\sum_{\mathbf G}u_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}$ and $H_0=-\nabla^2$. For large $V$ the sum over plane waves is $V\int d^3q/(2\pi)^3$. The Dyson expansion of the trace is

$$Z=\mathrm{Tr}\,e^{-tH_0}-t\,\mathrm{Tr}\!\left(u\,e^{-tH_0}\right)+\frac t2\int_0^t\!ds\,\mathrm{Tr}\!\left(u\,e^{-sH_0}u\,e^{-(t-s)H_0}\right)+\dots$$

The first two terms are $V(4\pi t)^{-3/2}(1-t\langle u\rangle)$, where $\langle\cdot\rangle$ is the average over a unit cell. In the third term, each $\mathbf G$ brings a Gaussian integral with the exponent

$$sq^2+(t-s)(\mathbf q+\mathbf G)^2=t\left(\mathbf q+\frac{t-s}{t}\mathbf G\right)^2+\frac{s(t-s)}{t}G^2 .$$

The third term is therefore

$$\frac{V}{(4\pi t)^{3/2}}\,\frac t2\sum_{\mathbf G}|u_{\mathbf G}|^2\int_0^t e^{-s(t-s)G^2/t}ds=\frac{V}{(4\pi t)^{3/2}}\,\frac{t^2}{2}\sum_{\mathbf G}|u_{\mathbf G}|^2\left(1-\frac{tG^2}{6}+\dots\right).$$

By Parseval's theorem $\sum_{\mathbf G}|u_{\mathbf G}|^2=\langle u^2\rangle$. The term of order $n$ in $u$ is bounded by $(t\max|u|)^n/n!$ times the free trace, so the orders from the third on enter the bracket at $t^3$ or higher. Hence

$$Z=\frac{V}{(4\pi t)^{3/2}}\left[1-t\langle u\rangle+\frac{t^2}{2}\langle u^2\rangle+O(t^3)\right].$$

The powers $t^{-3/2}$, $t^{-1/2}$ and $t^{1/2}$ are translated with Problem 1. Relative to the leading term, the other two acquire the factors $\Gamma(5/2)/\Gamma(3/2)=3/2$ and $\Gamma(5/2)/\Gamma(1/2)=3/4$. In terms of energy,

$$\bar N(E)=\frac{\sqrt2\,V}{3\pi^2}\left(\frac{m}{\hbar^2}\right)^{3/2}\left[E^{3/2}-\frac32\langle U\rangle E^{1/2}+\frac38\langle U^2\rangle E^{-1/2}+\dots\right].$$

These are the first terms of the expansion of $\langle(E-U)^{3/2}\rangle$ for large $E$. The reciprocal lattice vectors enter through $tG^2$, one power of $t$ beyond the last term kept. The sum of powers is smooth for $E>0$, so the van Hove singularities of the band structure do not appear in it.

## Problem 5: A wall of finite height

A slab of thickness $L$ and area $A$ is bounded on both sides by potential steps of height $U_0$ above its floor. The lateral boundary conditions are periodic. Find the surface term for $k<\kappa_0$, where $\kappa_0=\sqrt{2mU_0}/\hbar$.

### Solution

Let $q$ be the wavenumber normal to the slab. Inside, the wave is $\sin(qz+\theta)$. Outside, it decays with the constant $\sqrt{\kappa_0^2-q^2}$. Matching the logarithmic derivative at $z=0$ gives

$$q\cot\theta=\sqrt{\kappa_0^2-q^2},\qquad\text{so}\qquad \theta=\arcsin\frac{q}{\kappa_0}.$$

Matching at $z=L$ gives $qL+2\theta=n\pi$ with $n=1,2,\dots$ The left side grows with $q$, so the number of levels up to $q$ is the integer part of $(qL+2\theta)/\pi$. Smoothing replaces the integer part of $x$ by $x-1/2$, which has the same mean over a unit interval:

$$\bar N_1(q)=\frac{qL}{\pi}+\frac2\pi\arcsin\frac{q}{\kappa_0}-\frac12 .$$

For $\kappa_0\to\infty$ this is the Dirichlet result of Problem 1. Each level $q_n$ carries a two-dimensional band with $A(k^2-q_n^2)/(4\pi)$ states, hence

$$\bar N(k)=\frac{A}{2\pi}\int_0^k q\,\bar N_1(q)\,dq .$$

With $A=S/2$ and $V=AL$,

$$\bar N(k)=\frac{Vk^3}{6\pi^2}-\eta\,\frac{Sk^2}{16\pi},\qquad \eta=1-\frac{8}{\pi k^2}\int_0^k q\arcsin\frac{q}{\kappa_0}\,dq .$$

The integral is elementary. With $x=k/\kappa_0$,

$$\eta(x)=1-\frac{2}{\pi x^2}\left[(2x^2-1)\arcsin x+x\sqrt{1-x^2}\right].$$

For $0<k<\kappa_0$ the integral is positive and smaller than $\int_0^kq\arcsin(q/k)\,dq=\pi k^2/8$. So $0<\eta<1$: a finite step keeps the Dirichlet sign and weakens the surface term.

## Problem 6: Counting states in a silver cube

A silver contact particle is a cube of side $L=$ 5 nm with $(1\,0\,0)$ faces. Model its conduction electrons as free electrons of mass $m_e$ on a flat floor, with an assumed bulk Fermi wavenumber $k_F=$ 12 nm$^{-1}$. For Dirichlet walls, compare $\bar N(k_F)$ with a direct count.

### Solution

The direct count is the number of triples of positive integers with $n_1^2+n_2^2+n_3^2\le(k_FL/\pi)^2$, where $k_FL/\pi=$ 19.1. The smoothed count is the cube formula of Problem 2.

| contribution per spin | value |
|---|---|
| volume, $Vk_F^3/(6\pi^2)$ | 3647.6 |
| surface, $-Sk_F^2/(16\pi)$ | -429.7 |
| edges, $3Lk_F/(4\pi)$ | 14.3 |
| corners, $-1/8$ | -0.125 |
| smoothed total | 3232.0 |
| direct count | 3218.0 |

The volume term alone misses the direct count by 429.6 states, the smoothed total by 14.0. In this model the surface removes 11.8 percent of the volume term.

## Problem 7: The Fermi level of the silver cube

The cube holds as many electrons as the same volume of bulk, $Vk_F^3/(3\pi^2)$. By how much does its smoothed Fermi level lie above the bulk value, measured from the floor, for Dirichlet walls and for finite steps? Set the step height to $U_0=E_F+W$, with the work function $W=$ 4.36 eV of the $(1\,0\,0)$ face of silver (compiled value, Patra 2017). Let each face act as a face of the slab in Problem 5, and leave out edges and corners.

### Solution

Let the Fermi wavenumber be $k_F+\delta k$. To first order, the gain in the volume term balances the surface term:

$$\frac{Vk_F^2}{2\pi^2}\,\delta k=\eta\,\frac{Sk_F^2}{16\pi}\quad\Rightarrow\quad \delta k=\frac{\pi\eta S}{8V}=\frac{3\pi\eta}{4L},\qquad \delta E=\frac{\hbar^2k_F\,\delta k}{m_e}.$$

**Dirichlet walls.** Here $\eta=1$, so $\delta k=$ 0.471 nm$^{-1}$ and $\delta E=$ 0.431 eV. Solving the full cube formula, with edges and corners, gives $\delta k=$ 0.474 nm$^{-1}$.

**Finite steps.** The assumed $k_F$ gives $E_F=\hbar^2k_F^2/(2m_e)=$ 5.49 eV and $U_0=$ 9.85 eV. Then $\kappa_0=$ 16.1 nm$^{-1}$, $x=k_F/\kappa_0=$ 0.746 and $\eta=$ 0.322. The shifts are

$$\delta k=0.152\ \text{nm}^{-1},\qquad \delta E=0.139\ \text{eV}.$$

Both shifts are positive, because the walls remove states below a given $k$ and the electrons must fill higher ones. At fixed $k_F$ and $U_0$ they scale as $S/V$, so doubling the side of the cube halves them.